# Hydrogen ladder in n at fixed l: first-order operator plus dilation, part 1

(Sections cited here and not found follow in the second part.)

A hydrogen atom that absorbs one photon from its ground state in an electric-dipole transition reaches the levels 2p, 3p, 4p and so on. These states share the angular momentum $l=1$ and differ in the principal quantum number $n$. For the harmonic oscillator a first-order operator with polynomial coefficients, $x-d/dx$, steps from each level to the next, and all matrix elements of $x$ follow from it. The question is whether the radial functions $R_{nl}$ of hydrogen have such a ladder in $n$: two polynomials $a(r)$ and $b(r)$, allowed to depend on $n$ and $l$, with $aR_{nl}'+bR_{nl}=c\,R_{n+1,l}$ and $c\neq0$.

## Conventions and the radial functions

The nucleus is a clamped point charge and relativity is neglected. The algebra is in atomic units; numbers are converted with $a_0=0.529177$ Å and $E_h=27.21139$ eV. The radial Hamiltonian is

$$h_l=-\frac12\left(\frac{d^2}{dr^2}+\frac2r\frac{d}{dr}\right)+\frac{l(l+1)}{2r^2}-\frac1r ,$$

the scalar product is $\langle f|g\rangle=\int_0^\infty fg\,r^2dr$ for real functions, $R_{nl}$ is normalised and positive for small $r$, and $u_{nl}=rR_{nl}$. All integrals of a power times an exponential use $\int_0^\infty r^me^{-sr}dr=m!/s^{m+1}$.

For a bound state write $E=-\kappa^2/2$ and $R=e^{-\kappa r}P$. Then $R'=e^{-\kappa r}(P'-\kappa P)$ and $R''=e^{-\kappa r}(P''-2\kappa P'+\kappa^2P)$, the $\kappa^2$ terms cancel, and $h_lR=ER$ becomes

$$P''+\frac2rP'-\frac{l(l+1)}{r^2}P=2\kappa P'+\frac{2\kappa-2}{r}P .$$

With $P=\sum_ma_mr^m$ the coefficient of $r^{m-1}$ gives

$$a_{m+1}\left[(m+1)(m+2)-l(l+1)\right]=2\left[\kappa(m+1)-1\right]a_m. \tag{1}$$

The lowest power must satisfy $m(m+1)=l(l+1)$. The root $m=-l-1$ is not normalisable for $l\ge1$, and for $l=0$ the function $1/r$ fails the three-dimensional equation at the origin, where its Laplacian is a delta function; so the series starts at $r^l$. If it does not stop, $a_{m+1}/a_m\to2\kappa/m$, $P$ grows like $e^{2\kappa r}$ up to powers of $r$, and $R$ is not normalisable. It stops when $\kappa=1/n$ with an integer $n\ge l+1$, since then $a_n=0$. Therefore

$$R_{nl}=e^{-r/n}\times(\text{polynomial of degree } n-1),\qquad E_n=-\frac1{2n^2}. \tag{2}$$

A first-order ladder does exist in $l$, at fixed $n$. On $u$ the Hamiltonian is $\tilde h_l=-\tfrac12\partial^2+l(l+1)/2r^2-1/r$. Let $W=(l+1)/r-1/(l+1)$, $\alpha=-\partial+W$, $\alpha^\dagger=\partial+W$. Since $\partial W=W\partial+W'$, one has $\alpha^\dagger\alpha=-\partial^2+W^2+W'$ and $\alpha\alpha^\dagger=-\partial^2+W^2-W'$. With $W^2=(l+1)^2/r^2-2/r+1/(l+1)^2$ and $W'=-(l+1)/r^2$,

$$\alpha^\dagger\alpha=2\tilde h_l+\frac1{(l+1)^2},\qquad \alpha\alpha^\dagger=2\tilde h_{l+1}+\frac1{(l+1)^2}.$$

Evaluating $\alpha\alpha^\dagger\alpha$ in both groupings gives $\alpha\tilde h_l=\tilde h_{l+1}\alpha$, and $\alpha u_{nl}$ has the squared norm $1/(l+1)^2-1/n^2$. For $n\ge l+2$ it is therefore an eigenfunction of $\tilde h_{l+1}$ with the same energy $E_n$; for $n=l+1$ it is zero and the ladder ends. Because the energy is the same, both ends of this ladder carry the factor $e^{-r/n}$. The oscillator states likewise all carry $e^{-x^2/2}$. A step in $n$ changes the exponential.

## The counter-example: 2p to 3p

For $n=2$, $l=1$ the polynomial is the single term $r$, and $\int r^4e^{-r}dr=24$. For $n=3$, $l=1$, equation (1) with $m=1$ reads $a_2(6-2)=2(\tfrac23-1)a_1$, so $a_2=-a_1/6$. The normalisation integral is

$$\int_0^\infty r^4\left(1-\frac r3+\frac{r^2}{36}\right)e^{-2r/3}dr=\left(\frac32\right)^5\left[24-\frac{120}{3}\cdot\frac32+\frac{720}{36}\cdot\frac94\right]=\frac{243}{32}\cdot9=\frac{2187}{32}.$$

Hence

$$R_{21}=\frac{r\,e^{-r/2}}{2\sqrt6},\qquad R_{31}=N\,r\left(1-\frac r6\right)e^{-r/3},\qquad N=\sqrt{\frac{32}{2187}}=\frac{8}{27\sqrt6}.$$

The energies are $E_2=-E_h/8=-3.4014$ eV and $E_3=-E_h/18=-1.5117$ eV.

### No pair of polynomials works

Since $R_{21}'=(1-r/2)e^{-r/2}/2\sqrt6$,

$$aR_{21}'+bR_{21}=\frac{e^{-r/2}}{2\sqrt6}\,Q(r),\qquad Q=a\left(1-\frac r2\right)+br,$$

and $Q$ is a polynomial. If this equalled $cR_{31}$ with $c\ne0$, division by $R_{31}$ and multiplication by $e^{r/2-r/3}$ would give

$$c\,e^{r/6}=\frac{Q(r)}{2\sqrt6\,N\,r(1-r/6)} .$$

The logarithmic derivative of the left side is the constant $1/6$. That of the right side is $Q'/Q-1/r+1/(6-r)$, which tends to zero as $r\to\infty$, because $Q'$ has lower degree than $Q$. The two sides cannot be equal. The mismatch of decay rates is $1/(6a_0)=0.3150$ Å$^{-1}$.

### How close polynomials come

The target can still be approached in norm, and the distance can be computed exactly. Let $a$ and $b$ have degree at most $d$. The terms $br$ supply the powers $r,\dots,r^{d+1}$, and $a=1$ adds $1-r/2$ and hence the constant, so $Q$ runs over all polynomials of degree at most $d+1$. An orthogonal basis for the functions $Qe^{-r/2}$ consists of $L_k e^{-r/2}$, with the Laguerre polynomials defined by Rodrigues' formula $r^2e^{-r}L_k=\frac1{k!}\partial^k(r^{k+2}e^{-r})$. The highest term of $L_k$ is $(-1)^kr^k/k!$. Integrating by parts $k$ times (the boundary terms vanish, at $0$ through the remaining factor $r^{3}$ or higher, at infinity through the exponential) gives, for any smooth $f$ such that $f$ and its first $k$ derivatives are bounded by a constant times $e^{\sigma r}$ with some $\sigma<1$,

$$\int_0^\infty r^2e^{-r}L_kf\,dr=\frac{(-1)^k}{k!}\int_0^\infty r^{k+2}e^{-r}f^{(k)}dr .$$

For $f=L_j$ with $j<k$ this is zero. For $f=L_k$, $f^{(k)}=(-1)^k$ and the squared norm is $(k+2)!/k!=(k+1)(k+2)$. For $f=e^{-(s-1)r}$, $f^{(k)}=(-1)^k(s-1)^kf$, so

$$\int_0^\infty r^2e^{-sr}L_k\,dr=(k+1)(k+2)F_k(s),\qquad F_k=\frac{(s-1)^k}{s^{k+3}} .$$

The overlap of $L_ke^{-r/2}$ with $R_{31}$ has the exponent $s=\tfrac12+\tfrac13=\tfrac56$ and the extra factor $r-r^2/6$, which is produced by $-\partial_s-\tfrac16\partial_s^2$. Write $F_k'=-\gamma F_k$ with $\gamma=(k+3)/s-k/(s-1)$; then $F_k''=(\gamma^2-\gamma')F_k$ with $\gamma'=-(k+3)/s^2+k/(s-1)^2$. At $s=5/6$,

$$\gamma=\frac{36k+18}{5},\qquad\gamma'=\frac{864k-108}{25},\qquad \gamma^2-\gamma'=\frac{1296k^2+432k+432}{25},$$

$$\gamma-\frac{\gamma^2-\gamma'}6=\frac{(180k+90)-(216k^2+72k+72)}{25}=\frac{18}{25}\left(1+6k-12k^2\right),$$

and $F_k=(6/5)^3(-1/5)^k$. The squared component of $R_{31}$ along the $k$-th normalised basis function is therefore

$$c_k^2=K\,\frac{(k+1)(k+2)(1+6k-12k^2)^2}{25^k},\qquad K=\frac{32}{2187}\left(\frac{216}{125}\cdot\frac{18}{25}\right)^2=\frac{2^{13}3^3}{5^{10}} .$$

The smallest distance between the normalised $R_{31}$ and any $aR_{21}'+bR_{21}$ of degree $d$ is $\delta_d=\big(1-\sum_{k\le d+1}c_k^2\big)^{1/2}$. For $d=1$ the three terms are $2+6+\tfrac{588}{25}=\tfrac{788}{25}$ in units of $K$, and $\delta_1=(1-788K/25)^{1/2}=0.535$. The same sum gives:

| $d$ | 1 | 2 | 4 | 6 | 8 |
|---|---|---|---|---|---|
| $\delta_d$ | 0.535 | 0.238 | $3.00\times10^{-2}$ | $2.74\times10^{-3}$ | $2.09\times10^{-4}$ |

The integer $1+6k-12k^2$ is odd and never zero, so every $c_k$ is nonzero and $\delta_d>0$ for every finite $d$. On the other hand $\delta_d\to0$: the functions $r(1-r/6)\,e^{-r/2}\sum_{j\le J}(r/6)^j/j!$ belong to the allowed set, converge pointwise to $r(1-r/6)e^{-r/3}$ and are bounded in magnitude by it, so they converge in norm by dominated convergence. Thus $\delta_d^2=\sum_{k>d+1}c_k^2$, and since $|c_k|\propto k^35^{-k}$ at large $k$, $\delta_d$ eventually falls by a factor approaching 25 for each two degrees. The factors in the table from $d=2$ onward are about 8, 11 and 13; they lie below 25 because $k^3$ is still growing appreciably. A sequence of operators of unbounded degree approximates the step; no member of it performs the step.

### What a first-order operator does reach

The exponent of $R_{31}$ turns into that of $R_{21}$ if its argument is stretched by $3/2$:

$$R_{31}\!\left(\frac{3r}2\right)=\frac{3N}{2}\,r\left(1-\frac r4\right)e^{-r/2}=\frac{3N}8\,2\sqrt6\,(4-r)R_{21}(r)=\frac29\,(4-r)R_{21}(r).$$

This compressed 3p function is within reach. Take $B_2=r\,d/dr-r/2+3$, the case $n=2$ of the operator derived in general below. From $rR_{21}'=(1-r/2)R_{21}$,

$$g\equiv B_2R_{21}=\left(1-\frac r2-\frac r2+3\right)R_{21}=(4-r)R_{21}=\frac92R_{31}\!\left(\frac{3r}2\right).$$

Replacing $r$ by $2r/3$ gives the correct ladder step, $g(2r/3)=\tfrac92R_{31}(r)$, with the constant $C=4.5$.

The function $g$ itself has one node, like $R_{31}$, but is not an eigenfunction of $h_1$. Its properties follow from the moments $\langle r^m\rangle_{21}=(m+4)!/24$, that is $\langle r\rangle=5$, $\langle r^2\rangle=30$, $\langle r^3\rangle=210$.

The squared norm is $\langle(4-r)^2\rangle=16-40+30=6$, so $\|g\|=2.4495$. The node lies at $4a_0=2.1167$ Å, against $6a_0=3.1751$ Å for 3p. The mean radius is $(16\cdot5-8\cdot30+210)/6=25/3$, or $4.4098$ Å, between the $2.6459$ Å of 2p and the $\tfrac32\cdot4.4098=6.6147$ Å of 3p. The overlap of $g/\|g\|$ with 2p is $(4-5)/\sqrt6=-0.40825$, where a true 3p state would give zero. The overlap with 3p uses $(4-r)(1-r/6)=4-\tfrac53r+\tfrac16r^2$:

$$\frac1{\sqrt6}\cdot\frac1{2\sqrt6}\cdot\frac8{27\sqrt6}\left(\frac65\right)^5\left[4\cdot24-\frac53\cdot120\cdot\frac65+\frac{720}6\cdot\frac{36}{25}\right]=\frac{2}{81\sqrt6}\left(\frac65\right)^5\frac{144}5=0.72238 .$$

The undilated state is 3p with probability $0.72238^2\approx0.52$ and 2p with probability $1/6$; the remainder lies in higher p levels and the continuum.

For the energy, let $g=wR$ with $h_lR=ER$. The product rule gives $h_l(wR)=EwR-w'R'-\tfrac12w''R-w'R/r$. Multiply by $wRr^2$ and integrate. The terms with $w'$ combine to $-\tfrac12\int ww'(R^2r^2)'dr=\tfrac12\int(w'^2+ww'')R^2r^2dr$, and the $ww''$ parts cancel, leaving $\langle g|h_l|g\rangle=E\langle w^2\rangle+\tfrac12\langle w'^2\rangle$. With $w=4-r$ this is $-\tfrac68+\tfrac12=-\tfrac14$, and division by $6$ gives $-\tfrac1{24}$ hartree $=-1.1338$ eV. This exceeds $E_3$ by $E_h/72=0.3779$ eV.

## The general statement

Let $n\ge l+1$, $\lambda=n/(n+1)$, $M_{nl}=(n-l)(n+l+1)$ and

$$B_n=r\frac d{dr}-\frac rn+n+1 .$$

(a) No differential operator $\mathcal L$ of finite order with polynomial or rational coefficients, even ones that depend on $n$ and $l$, satisfies $\mathcal LR_{nl}=cR_{n+1,l}$ with $c\neq0$. If a rescaling of the argument is allowed, $[\mathcal LR_{nl}](\mu r)=cR_{n+1,l}(r)$ forces $\mu=\lambda$.

(b) With that rescaling a first-order operator with coefficients of degree one, independent of $l$, is enough:

$$[B_nR_{nl}](\lambda r)=C_{nl}R_{n+1,l}(r),\qquad C_{nl}=\left(\frac{n+1}n\right)^2\sqrt{M_{nl}} .$$

(c) $\|B_nR_{nl}\|^2=\dfrac{n+1}{n}M_{nl}$, and with the unitary dilation $(Uf)(r)=\lambda^{3/2}f(\lambda r)$ one has $UB_nR_{nl}=\|B_nR_{nl}\|\,R_{n+1,l}$.

The norm in (c) is that of the image of the eigenstate. $B_n$ has no finite operator norm: for $f_\mu(r)=\mu^{3/2}f(\mu r)$, which has the norm of $f$, the terms $rf_\mu'$ and $(n+1)f_\mu$ have norms independent of $\mu$, while $\|rf_\mu\|=\|rf\|/\mu$ grows without limit as $\mu\to0$.

### Proof of (a)

The derivative of $e^{-r/n}P$ is $e^{-r/n}(P'-P/n)$, again of the form (2). Hence every derivative of $R_{nl}$ is $e^{-r/n}$ times a polynomial and $\mathcal LR_{nl}=e^{-r/n}S(r)$ with $S$ rational. The equation $e^{-\mu r/n}S(\mu r)=c\,e^{-r/(n+1)}P_{n+1,l}(r)$ makes $c\,e^{\beta r}$, with $\beta=\mu/n-1/(n+1)$, equal to a nonzero rational function $p/q$. The logarithmic derivative of the exponential is $\beta$; that of the rational function is $p'/p-q'/q\to0$ at large $r$. So $\beta=0$, which means $\mu=n/(n+1)$. For $\mu=1$, $\beta=1/[n(n+1)]\ne0$ and no solution exists.

No finite-order differential operator with polynomial or rational coefficients performs the step from $R_{nl}$ to $R_{n+1,l}$, and if a rescaling of the argument is allowed, its factor must be $\lambda=n/(n+1)$. For 2p to 3p, $B_2$ followed by this rescaling has been shown to work; the general statements (b) and (c) remain to be proved, and the role of the dilation to be examined.
